**Inverse-cube repulsion of coherent islands: numerical tests and example**

The program tests $W=(1-\nu^2)s_1s_2V_1V_2/(\pi Ed^3)$ for two distant, shallow islands on an isotropic half-space. Here $E$ and $\nu$ are the substrate's Young modulus and Poisson ratio, $s_1,s_2$ the misfit stresses, $V_1,V_2$ the volumes and $d$ the centre distance. It asserts that the surface response agrees with a numerical elastic eigenproblem, and that explicit force sums for elongated islands reproduce the law, its finite-width correction and the far strains; the decay exponent, taken from the summed energies at two large distances, comes out as 3.004. Direct energy minimization in a periodic cell agrees with the sum over images to 0.2%, and for thin islands it confirms the first-order loss of dipole strength by relaxation. A wavevector integral confirms the rule for anisotropic substrates. The example, with rough parameters in the regime of germanium islands on silicon, gives 1.10 eV at 80 nm. Cubic anisotropy is the largest of the neglected effects that the program sizes. In the limit of large distance it multiplies the isotropic energy by about 0.26 along [100] and 1.81 along [110]. The first factor is a near cancellation and shifts by about 0.02 when $C_{44}$ changes by 1 GPa. It also can't be applied directly to the example: at 80 nm the finite width of the islands raises the energy along [100] from 0.28 eV to about 0.49 eV, before relaxation.

## Check in Python

```python
"""Elastic repulsion of two distant coherent islands on an isotropic half-space.

Result under test:  W = (1 - nu^2) s1 s2 V1 V2 / (pi E d^3)
E, nu  : Young modulus and Poisson ratio of the substrate
s1, s2 : biaxial misfit stresses of the islands (tension positive)
V1, V2 : island volumes;  d : distance between the centres
g      : longitudinal surface response, u = g f / q, for wavenumber q
Island profiles are Gaussians: peak height H, width w (standard deviation).
Lengths are in nm, stresses in GPa; energies are converted to eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------- example parameters (rough, round) ----------
E, nu = 160.0, 0.22            # substrate
M = 140.0                      # biaxial modulus of the island material
misfit = -0.04                 # islands are compressed
H1, w1, H2, w2 = 3.0, 10.0, 2.0, 8.0
d = 80.0
T = 900.0
C11, C12, C44 = 166.0, 64.0, 80.0   # cubic substrate, for the anisotropy check
facet_stress = 1.0             # GPa nm, change of surface stress on facets
mixing = 0.25                  # fraction of misfit lost by intermixing
softening = 8e-5 * (T - 300.0) # relative loss of stiffness at temperature T

to_eV = 1e9 * 1e-27 / const.e  # one GPa nm^3 in eV
hartree = const.physical_constants["Hartree energy in eV"][0]
stress = M * misfit
g_iso = 2 * (1 - nu**2) / E
shear = E / (2 * (1 + nu))
V1, V2 = 2 * np.pi * w1**2 * H1, 2 * np.pi * w2**2 * H2


def law(s1, s2, vol1, vol2, dist):
    return (1 - nu**2) * s1 * s2 * vol1 * vol2 / (np.pi * E * dist**3)


# ---------- surface response from the elastic constants ----------
def response(c11, c12, c44, phi):
    """q times the longitudinal surface compliance of a (001) half-space."""
    C = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            C[i, i, j, j] = c11 if i == j else c12
            if i != j:
                C[i, j, i, j] = C[i, j, j, i] = c44
    m = np.array([np.cos(phi), np.sin(phi), 0.0])
    n = np.array([0.0, 0.0, 1.0])
    Q = np.einsum("ijkl,j,l->ik", C, m, m)
    R = np.einsum("ijkl,j,l->ik", C, m, n)
    Ti = np.linalg.inv(np.einsum("ijkl,j,l->ik", C, n, n))
    big = np.block([[-Ti @ R.T, Ti], [R @ Ti @ R.T - Q, -R @ Ti]])
    p, vec = np.linalg.eig(big)
    keep = np.argsort(p.imag)[:3]          # modes that decay into the solid
    assert np.all(p[keep].imag < 0)
    A, B = vec[:3, keep], vec[3:, keep]
    return (m @ (A @ np.linalg.inv(B)) @ m / 1j).real


lam = E * nu / ((1 + nu) * (1 - 2 * nu))
# A slight anisotropy keeps the eigenvectors independent.
g_num = response(lam + 2 * shear, lam, shear * 1.001, 0.3)
assert abs(g_num / g_iso - 1) < 5e-3


# ---------- explicit force sums with the real-space Green tensor ----------
def force_island(height, sx, sy):
    t = np.arange(-12, 13) * 0.5
    X, Y = np.meshgrid(t * sx, t * sy, indexing="ij")
    h = height * np.exp(-X**2 / (2 * sx**2) - Y**2 / (2 * sy**2))
    area = 0.25 * sx * sy
    pts = np.column_stack([X.ravel(), Y.ravel()])
    force = stress * area * np.column_stack(
        [(-X / sx**2 * h).ravel(), (-Y / sy**2 * h).ravel()])
    return pts, force, h.sum() * area


def displacement(targets, pts, force):
    r = targets[:, None, :] - pts[None, :, :]
    dist = np.sqrt((r**2).sum(axis=2))
    along = (r * force[None]).sum(axis=2)
    u = (1 - nu) * (force[None] / dist[..., None]).sum(axis=1)
    u += nu * (r * (along / dist**3)[..., None]).sum(axis=1)
    return (1 + nu) / (np.pi * E) * u


ptsA, fA, volA = force_island(0.3, 2.0, 1.0)
ptsB, fB, volB = force_island(0.2, 1.0, 1.5)


def summed_energy(shift):
    u = displacement(ptsB + np.array(shift), ptsA, fA)
    return -(fB * u).sum()


var_x, var_y = 2.0**2 + 1.0**2, 1.0**2 + 1.5**2
e_x, e_y = summed_energy((40.0, 0.0)), summed_energy((0.0, 40.0))
point = law(stress, stress, volA, volB, 40.0)
assert e_x > 0 and e_y > 0
assert abs(e_x / point - 1 - (6 * var_x - 1.5 * var_y) / 1600) < 1e-3
assert abs(e_y / point - 1 - (6 * var_y - 1.5 * var_x) / 1600) < 1e-3
exponent = np.log2(summed_energy((80.0, 0.0)) / summed_energy((160.0, 0.0)))
assert abs(exponent - 3) < 0.02

far, step = 100.0, 0.5
probe = np.array([[far - step, 0.0], [far + step, 0.0], [far, 0.0]])
up = displacement(probe, ptsA, fA)
radial = (up[1, 0] - up[0, 0]) / (2 * step)
hoop = up[2, 0] / far
K_far = g_iso * stress * volA / (2 * np.pi * far**3)
assert abs(radial / (2 * K_far) - 1) < 0.02
assert abs(hoop / (-K_far) - 1) < 0.02

# ---------- direct minimization of the energy in a periodic cell ----------
N, L = 81, 320.0
cell = (L / N)**2
axis = np.arange(N) * L / N
q1 = 2 * np.pi * np.fft.fftfreq(N, L / N)
QX, QY = np.meshgrid(q1, q1, indexing="ij")
QQ = np.hypot(QX, QY)
safe = np.where(QQ > 0, QQ, 1.0)
nx, ny = QX / safe, QY / safe
inverse_q = np.where(QQ > 0, 1 / safe, 0.0)


def wrap(t):
    return (t + L / 2) % L - L / 2


def diff(a, q):
    return np.fft.ifft2(1j * q * np.fft.fft2(a)).real


def surface_map(u, k_long, k_trans):
    a, b = np.fft.fft2(u[0]), np.fft.fft2(u[1])
    lon, tra = k_long * (nx * a + ny * b), k_trans * (nx * b - ny * a)
    return np.array([np.fft.ifft2(nx * lon - ny * tra).real,
                     np.fft.ifft2(ny * lon + nx * tra).real])


def substrate_force(u):
    return surface_map(u, QQ / g_iso, shear * QQ)


def precondition(f):
    return surface_map(f, g_iso * inverse_q, inverse_q / shear)


def film(u, h, modulus):
    mu = modulus * (1 - nu) / (2 * (1 + nu))
    lam2 = modulus / 2 - mu
    exx, eyy = diff(u[0], QX), diff(u[1], QY)
    exy = 0.5 * (diff(u[0], QY) + diff(u[1], QX))
    tr = exx + eyy
    sxx, syy = h * (lam2 * tr + 2 * mu * exx), h * (lam2 * tr + 2 * mu * eyy)
    sxy = 2 * mu * h * exy
    push = np.array([diff(sxx, QX) + diff(sxy, QY),
                     diff(sxy, QX) + diff(syy, QY)])
    stored = 0.5 * (sxx * exx + syy * eyy + 2 * sxy * exy).sum() * cell
    return push, stored, tr


def minimize_energy(h, modulus):
    """Conjugate gradients; returns the energy and the substrate traction."""
    u = np.zeros((2, N, N))
    r = stress * np.array([diff(h, QX), diff(h, QY)])
    z = precondition(r)
    p, rz = z.copy(), (r * z).sum()
    start = rz
    for _ in range(400):
        Ap = substrate_force(p) - film(p, h, modulus)[0]
        alpha = rz / (p * Ap).sum()
        u += alpha * p
        r = r - alpha * Ap
        z = precondition(r)
        new = (r * z).sum()
        if new < 1e-22 * start:
            break
        p, rz = z + new / rz * p, new
    else:
        raise AssertionError("minimization did not converge")
    traction = substrate_force(u)
    _, stored, tr = film(u, h, modulus)
    energy = 0.5 * (u * traction).sum() * cell + stored
    energy += stress * (h * tr).sum() * cell
    return energy, traction


def profile(H, w, x0):
    X, Y = np.meshgrid(wrap(axis - x0), wrap(axis), indexing="ij")
    return H * np.exp(-(X**2 + Y**2) / (2 * w**2))


def pair_energy(scale, dist, modulus):
    ha, hb = profile(scale * H1, w1, 0.0), profile(scale * H2, w2, dist)
    return (minimize_energy(ha + hb, modulus)[0]
            - minimize_energy(ha, modulus)[0]
            - minimize_energy(hb, modulus)[0])


def beta(H, w):
    return 1 - M * (1 - nu**2) / E * np.sqrt(np.pi) * H / (4 * w)


var = w1**2 + w2**2
thin = 0.1
rigid_pair = pair_energy(thin, L / 2, 0.0)
k = np.arange(-300, 301) * L
RX, RY = np.meshgrid(k + L / 2, k, indexing="ij")
R = np.hypot(RX, RY)
images = (law(stress, stress, thin * V1, thin * V2, R)
          * (1 + 4.5 * var / R**2)).sum()
assert rigid_pair > 0 and abs(rigid_pair / images - 1) < 5e-3

_, traction = minimize_energy(profile(thin * H1, w1, 0.0), M)
moment = (wrap(axis)[:, None] * traction[0]).sum() * cell
beta_num = -moment / (stress * thin * V1)
beta_thin = beta(thin * H1, w1)
assert abs((1 - beta_num) / (1 - beta_thin) - 1) < 0.05
product_thin = beta_thin * beta(thin * H2, w2)
ratio_thin = pair_energy(thin, L / 2, M) / rigid_pair
assert abs((1 - ratio_thin) / (1 - product_thin) - 1) < 0.10

# ---------- cubic anisotropy of the substrate ----------
n_ang = 64
g_phi = np.array([response(C11, C12, C44, 2 * np.pi * j / n_ang)
                  for j in range(n_ang)])
coef = np.fft.rfft(g_phi).real / n_ang
coef[1:-1] *= 2
orders = np.arange(len(coef))


def aniso_factor(theta):
    """(g + g'') normal to the line of centres, over the isotropic g."""
    return (coef * (1 - orders**2)
            * np.cos(orders * (theta + np.pi / 2))).sum() / g_iso


def aniso_integral(theta, dist=40.0):
    q = np.linspace(0, 9, 1501)
    phi = 2 * np.pi * np.arange(1024) / 1024
    g = (coef[:, None] * np.cos(orders[:, None] * phi)).sum(axis=0)
    wave = np.cos(dist * q[:, None] * np.cos(phi - theta)[None, :])
    ring = (wave * g).mean(axis=1) * 2 * np.pi
    total = (q**2 * np.exp(-q**2 / 2) * ring).sum() * (q[1] - q[0])
    return -total / (2 * np.pi)**2 * 2 * np.pi * dist**3 / g_iso


f100, f110 = aniso_factor(0.0), aniso_factor(np.pi / 4)
assert abs(f100 - aniso_integral(0.0)) < 0.02
assert abs(f110 - aniso_integral(np.pi / 4)) < 0.02

# ---------- worked example ----------
W = law(stress, stress, V1, V2, d) * to_eV
kT = const.k * T / const.e
d_thermal = d * (W / kT)**(1 / 3)
K = g_iso * stress * V1 / (2 * np.pi * d**3)
assert abs(stress * V2 * K * to_eV / W - 1) < 1e-10
width_first = 1 + 4.5 * var / d**2
width_full = -d**3 * quad(
    lambda q: q**2 * np.cos(0) * np.exp(-q**2 * var / 2)
    * np.mean(np.cos(q * d * np.cos(np.pi * (np.arange(200) + 0.5) / 200))),
    0, 9 / np.sqrt(var), limit=400, epsabs=1e-12)[0]
assert abs(width_full - width_first) < 2 * 225 * var**2 / (8 * d**4)
relaxed = pair_energy(1.0, d, M) / pair_energy(1.0, d, 0.0)

print(f"substrate Young modulus: {E:.0f} GPa")
print(f"substrate Poisson ratio: {nu:.2f}")
print(f"island biaxial modulus: {M:.0f} GPa")
print(f"misfit strain: {misfit:.3f}")
print(f"misfit stress: {stress:.2f} GPa")
print(f"island 1 height, width: {H1:.1f}, {w1:.1f} nm")
print(f"island 2 height, width: {H2:.1f}, {w2:.1f} nm")
print(f"largest slope, island 1: {H1 / w1 * np.exp(-0.5):.3f}")
print(f"largest slope, island 2: {H2 / w2 * np.exp(-0.5):.3f}")
print(f"volume 1: {V1:.1f} nm^3")
print(f"volume 2: {V2:.1f} nm^3")
print(f"centre distance: {d:.0f} nm")
print(f"1 GPa nm^3 = {to_eV:.4f} eV")
print(f"dipole strength -s V, island 1: {-stress * V1 * to_eV:.0f} eV")
print(f"dipole strength -s V, island 2: {-stress * V2 * to_eV:.0f} eV")
print(f"surface response g: {g_iso:.6f} 1/GPa")
print(f"strain trace of island 1 at island 2: {K:.3e}")
print(f"REPULSION ENERGY W: {W:.4f} eV")
print(f"same energy: {W / hartree:.5f} hartree")
print(f"repulsive force 3W/d: {3 * W / d:.5f} eV/nm")
print(f"W at twice the distance: {W / 8:.4f} eV")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"distance where W = kT: {d_thermal:.1f} nm")
print("--- tests ---")
print(f"response, eigenproblem / formula: {g_num / g_iso:.5f}")
print(f"force sum / law, along x: {e_x / point:.5f}")
print(f"force sum / law, along y: {e_y / point:.5f}")
print(f"decay exponent from force sums: {exponent:.4f}")
print(f"radial strain / K: {radial / K_far:.4f}")
print(f"hoop strain / K: {hoop / K_far:.4f}")
print(f"minimized energy / image sum: {rigid_pair / images:.5f}")
print(f"thin island beta, traction moment: {beta_num:.5f}")
print(f"thin island beta, formula: {beta_thin:.5f}")
print(f"thin pair reduction, minimized: {ratio_thin:.5f}")
print(f"thin pair reduction, formula: {product_thin:.5f}")
print("--- neglected effects in the example ---")
print(f"beta 1, first order: {beta(H1, w1):.4f}")
print(f"beta 2, first order: {beta(H2, w2):.4f}")
print(f"beta product, first order: {beta(H1, w1) * beta(H2, w2):.4f}")
print(f"relaxation factor, membrane model: {relaxed:.4f}")
print(f"finite-width factor, first order: {width_first:.4f}")
print(f"finite-width factor, full: {width_full:.4f}")
print(f"W with width and relaxation: {W * width_full * relaxed:.4f} eV")
print(f"cubic constants: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"fourfold part of g / mean g: {coef[4] / coef[0]:.5f}")
print(f"far-limit anisotropy factor along [100]: {f100:.4f}")
print(f"far-limit anisotropy factor along [110]: {f110:.4f}")
print(f"same by wavevector integral, [100]: {aniso_integral(0.0):.4f}")
print(f"same, [110]: {aniso_integral(np.pi / 4):.4f}")
print(f"facet surface stress change: {facet_stress:.1f} GPa nm")
print(f"its share of dipole 1: {facet_stress / abs(stress) / H1:.3f}")
print(f"its share of dipole 2: {facet_stress / abs(stress) / H2:.3f}")
print(f"misfit fraction lost by mixing: {mixing:.2f}")
print(f"energy factor from mixing: {(1 - mixing)**2:.4f}")
print(f"stiffness fraction lost by heat: {softening:.3f}")
print("every check passed")
```

It prints:

```
substrate Young modulus: 160 GPa
substrate Poisson ratio: 0.22
island biaxial modulus: 140 GPa
misfit strain: -0.040
misfit stress: -5.60 GPa
island 1 height, width: 3.0, 10.0 nm
island 2 height, width: 2.0, 8.0 nm
largest slope, island 1: 0.182
largest slope, island 2: 0.152
volume 1: 1885.0 nm^3
volume 2: 804.2 nm^3
centre distance: 80 nm
1 GPa nm^3 = 6.2415 eV
dipole strength -s V, island 1: 65884 eV
dipole strength -s V, island 2: 28110 eV
surface response g: 0.011895 1/GPa
strain trace of island 1 at island 2: -3.903e-05
REPULSION ENERGY W: 1.0972 eV
same energy: 0.04032 hartree
repulsive force 3W/d: 0.04114 eV/nm
W at twice the distance: 0.1371 eV
temperature: 900 K
thermal energy kT: 0.0776 eV
distance where W = kT: 193.5 nm
--- tests ---
response, eigenproblem / formula: 0.99961
force sum / law, along x: 1.01603
force sum / law, along y: 1.00760
decay exponent from force sums: 3.0043
radial strain / K: 2.0043
hoop strain / K: -1.0011
minimized energy / image sum: 1.00162
thin island beta, traction moment: 0.98920
thin island beta, formula: 0.98893
thin pair reduction, minimized: 0.98051
thin pair reduction, formula: 0.97981
--- neglected effects in the example ---
beta 1, first order: 0.8893
beta 2, first order: 0.9078
beta product, first order: 0.8073
relaxation factor, membrane model: 0.8495
finite-width factor, first order: 1.1153
finite-width factor, full: 1.1392
W with width and relaxation: 1.0617 eV
cubic constants: 166, 64, 80 GPa
fourfold part of g / mean g: 0.05244
far-limit anisotropy factor along [100]: 0.2583
far-limit anisotropy factor along [110]: 1.8110
same by wavevector integral, [100]: 0.2620
same, [110]: 1.8108
facet surface stress change: 1.0 GPa nm
its share of dipole 1: 0.060
its share of dipole 2: 0.089
misfit fraction lost by mixing: 0.25
energy factor from mixing: 0.5625
stiffness fraction lost by heat: 0.048
every check passed
```
